**Random Hall-disc network: quadratic, linear and saturating magnetoresistance**

The program solves a periodic network of four-terminal discs with sheet resistance `s`, mobility `mu` and `beta = mu*B`; `spread` is the standard deviation of mobility times `B`. It asserts that the disc impedance matrix agrees with a finite-element solution, and that the loop equations agree with a separate solution for the joint potentials and with the Joule heat. It also asserts that a common Hall resistance leaves the longitudinal resistance unchanged, so in this model random mobility at uniform sheet density gives no magnetoresistance. At fixed `s`, the output shows a weak-field exponent of 1.999 and an exponent of 1.014 between spreads 20 and 80. The network stays within about 4% of the effective-medium approximation over the printed strong-field range, while the assertion allows 30%. Small networks at extreme field show the final saturation. For a model InAs film the resistance rises by 139% at 5 T, a figure that depends on the chosen 45° terminal width, and the program prints the sizes of several neglected effects.

## Numerical check

```python
"""
Result under test: a periodic network of four-terminal Hall discs with equal sheet
resistance and randomly arranged mobilities from a uniform distribution has a
longitudinal resistance that grows as B^2 at weak field and nearly linearly at strong
field; other distributions, such as one with most discs at the mean mobility, can
saturate early. With uniform sheet carrier density the resistance does not change
with B at all; small random networks (6x6 here) saturate in the end.
Symbols: s = sheet resistance of a disc, mu = signed mobility, beta = mu*B,
spread = (standard deviation of mu)*B, R = bulk longitudinal resistance per square.
Terminals: left, bottom, right, top; current into a disc is positive; B along +z.
Network resistances are in units of s unless an SI unit is given.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.optimize import brentq
from scipy import constants as const

rng = np.random.default_rng(2024)
TERMINAL_WIDTH = np.pi / 4

# ---------------------------------------------------------------- one disc
orders = np.arange(1, 40001)
window = (np.sin(orders * TERMINAL_WIDTH / 2) / (orders * TERMINAL_WIDTH / 2))**2
g = np.array([np.sum(np.cos(orders * q * np.pi / 2) * window / orders) / np.pi
              for q in range(4)])
hall_steps = np.array([0.0, 0.25, 0.0, -0.25])
turn = (np.arange(4)[:, None] - np.arange(4)[None, :]) % 4
G_DISC, A_DISC = g[turn], hall_steps[turn]
dipole = g[0] - g[2]
quadrupole = g[0] - 2 * g[1] + g[2]


def disc_by_finite_elements(beta, rings=44, spokes=240):
    """Projected impedance matrix of a unit disc from div(sigma grad V) = 0."""
    angle = 2 * np.pi * np.arange(spokes) / spokes
    radius = np.arange(1, rings + 1) / rings
    x = np.concatenate([[0.0], np.outer(radius, np.cos(angle)).ravel()])
    y = np.concatenate([[0.0], np.outer(radius, np.sin(angle)).ravel()])
    node = 1 + np.arange(rings * spokes).reshape(rings, spokes)
    nxt = np.roll(node, -1, axis=1)
    fan = np.stack([np.zeros(spokes, int), node[0], nxt[0]], axis=1)
    lower = np.stack([node[:-1], node[1:], nxt[1:]], axis=-1).reshape(-1, 3)
    upper = np.stack([node[:-1], nxt[1:], nxt[:-1]], axis=-1).reshape(-1, 3)
    tri = np.concatenate([fan, lower, upper])
    tx, ty = x[tri], y[tri]
    bx = np.roll(ty, -1, axis=1) - np.roll(ty, -2, axis=1)
    by = np.roll(tx, -2, axis=1) - np.roll(tx, -1, axis=1)
    double_area = np.sum(tx * bx, axis=1)
    grad = np.stack([bx, by], axis=-1) / double_area[:, None, None]
    sigma = np.linalg.inv(np.array([[1.0, -beta], [beta, 1.0]]))
    local = np.einsum('eia,ab,ejb->eij', grad, sigma, grad)
    local *= double_area[:, None, None] / 2
    rows = np.repeat(tri, 3, axis=1).ravel()
    cols = np.tile(tri, (1, 3)).ravel()
    stiff = sp.coo_matrix((local.ravel(), (rows, cols))).tocsc()
    load = np.zeros((len(x), 4))
    edges = int(round(TERMINAL_WIDTH / (2 * np.pi) * spokes))
    weights = np.ones(edges + 1)
    weights[[0, -1]] = 0.5
    weights /= edges
    for k in range(4):
        centre = spokes // 2 + k * spokes // 4
        place = (centre + np.arange(edges + 1) - edges // 2) % spokes
        load[node[-1, place], k] = weights
    balanced = load - load.mean(axis=1, keepdims=True)
    volt = np.zeros_like(load)
    volt[1:] = splu(stiff[1:, 1:]).solve(balanced[1:])
    return balanced.T @ volt


project = np.eye(4) - 0.25
beta_test = 2.0
z_series = project @ (G_DISC + beta_test * A_DISC) @ project
disc_error = np.max(np.abs(disc_by_finite_elements(beta_test) - z_series))
# piecewise-linear elements with mesh size near 0.025 and logarithmic edge fields
assert disc_error < 0.01

# ---------------------------------------------------------------- network solvers
LOOP_TO_CURRENT = np.array([[-1, 0, 0, 1], [1, -1, 0, 0],
                            [0, 1, -1, 0], [0, 0, 1, -1]], float)
DRIVE = np.array([[1, 0], [0, 1], [-1, 0], [0, -1]], float)


def solve_loops(sheet, hall):
    """Return bulk R_xx, R_Hall, 2x2 tensor and Joule heat for unit mean J_x."""
    size = sheet.shape[0]
    c = np.arange(size * size).reshape(size, size)
    right, up = np.roll(c, -1, axis=1), np.roll(c, -1, axis=0)
    corners = np.stack([c, right, np.roll(right, -1, axis=0), up], -1).reshape(-1, 4)
    s_flat, h_flat = sheet.ravel(), hall.ravel()
    z = s_flat[:, None, None] * G_DISC + h_flat[:, None, None] * A_DISC
    block = LOOP_TO_CURRENT.T @ z @ LOOP_TO_CURRENT
    source = -(LOOP_TO_CURRENT.T @ z @ DRIVE)
    rows = np.repeat(corners, 4, axis=1).ravel()
    cols = np.tile(corners, (1, 4)).ravel()
    matrix = sp.coo_matrix((block.ravel(), (rows, cols))).tocsc()
    rhs = np.zeros((size * size, 2))
    np.add.at(rhs, corners.ravel(), source.reshape(-1, 2))
    psi = np.zeros_like(rhs)
    psi[1:] = splu(matrix[1:, 1:]).solve(rhs[1:])
    current = LOOP_TO_CURRENT @ psi[corners] + DRIVE
    tensor = np.mean(DRIVE.T @ (z @ current), axis=0)
    ix = current[:, :, 0]
    heat = np.mean(s_flat * np.einsum('ni,ij,nj->n', ix, G_DISC, ix))
    return (0.5 * (tensor[0, 0] + tensor[1, 1]),
            0.5 * (tensor[1, 0] - tensor[0, 1]), tensor, heat)


def solve_joint_potentials(sheet, hall):
    """Independent solution: potentials at joints, current conservation there."""
    size = sheet.shape[0]
    count = size * size
    c = np.arange(count).reshape(size, size)
    joints = np.stack([c, count + c, np.roll(c, -1, axis=1),
                       count + np.roll(c, -1, axis=0)], -1).reshape(-1, 4)
    ramp = np.array([[0, -.5], [-.5, 0], [-1, -.5], [-.5, -1]])
    matrix, rhs = np.zeros((2 * count, 2 * count)), np.zeros((2 * count, 2))
    admittances = []
    for n in range(count):
        bordered = np.ones((5, 5))
        bordered[4, 4] = 0
        bordered[:4, :4] = sheet.flat[n] * G_DISC + hall.flat[n] * A_DISC
        adm = np.linalg.inv(bordered)[:4, :4]
        admittances.append(adm)
        matrix[np.ix_(joints[n], joints[n])] += adm
        rhs[joints[n]] -= adm @ ramp
    volt = np.zeros_like(rhs)
    volt[1:] = np.linalg.solve(matrix[1:, 1:], rhs[1:])
    flow = np.mean([admittances[n] @ (volt[joints[n]] + ramp)
                    for n in range(count)], axis=0)
    return np.linalg.inv(flow[:2])


sheet_test = rng.uniform(0.5, 2.0, (7, 7))
hall_test = rng.normal(1.0, 3.0, (7, 7))
xx_test, xy_test, tensor_test, heat_test = solve_loops(sheet_test, hall_test)
solver_gap = np.max(np.abs(tensor_test
                           - solve_joint_potentials(sheet_test, hall_test)))
assert solver_gap < 1e-8
assert abs(heat_test - tensor_test[0, 0]) < 1e-8
# adding one common Hall resistance shifts only the bulk Hall resistance
xx_shift, xy_shift, _, _ = solve_loops(sheet_test, hall_test + 5.0)
assert abs(xx_shift - xx_test) < 1e-8 and abs(xy_shift - xy_test - 5.0) < 1e-8
uniform_xx, uniform_xy, _, _ = solve_loops(np.ones((7, 7)), np.full((7, 7), 3.0))
assert abs(uniform_xx - 2 * dipole) < 1e-9 and abs(uniform_xy - 3.0) < 1e-9


def random_deviation(size):
    """Uniform distribution of unit standard deviation, randomly arranged."""
    count = size * size
    level = (2 * (np.arange(count) + 0.5) / count - 1) * np.sqrt(3)
    return rng.permutation(level).reshape(size, size)


def sample_network(size, spreads, samples):
    """R for each random arrangement (rows) and each spread (columns)."""
    table = []
    for _ in range(samples):
        pattern = random_deviation(size)
        table.append([solve_loops(np.ones((size, size)), b * pattern)[0]
                      for b in spreads])
    return np.array(table)


# ---------------------------------------------------------------- effective medium
k_half = np.pi * (np.arange(240) + 0.5) / 240
sx2, sy2 = np.meshgrid(np.sin(k_half)**2, np.sin(k_half)**2)
weight_quad = 16 * sx2 * sy2
weight_dip = 8 * (sx2 + sy2) - weight_quad
nodes, node_weights = np.polynomial.legendre.leggauss(160)


def lattice_gamma(dip):
    return np.mean(0.5 * weight_dip / (dip * weight_dip + quadrupole * weight_quad))


def effective_medium(spread):
    half_range = np.sqrt(3) * spread

    def mean_scattering(dip):
        delta = dipole - dip + 0.5j * half_range * nodes
        return np.sum(node_weights * (delta / (1 + lattice_gamma(dip) * delta)).real)
    return 2 * brentq(mean_scattering, dipole, dipole + half_range)


gamma0 = lattice_gamma(dipole)
y_root = brentq(lambda y: np.arctan(y) - y / 2, 1.0, 4.0)
slope_limit = np.sqrt(3) / y_root
assert abs(effective_medium(1e4) / 1e4 / slope_limit - 1) < 0.01

# ---------------------------------------------------------------- weak field
R0 = 2 * dipole
weak = sample_network(48, [0.05, 0.10], 8).mean(axis=0) - R0
weak_exponent = np.log2(weak[1] / weak[0])
weak_coefficient = weak[0] / 0.05**2
assert abs(weak_exponent - 2) < 0.03
# finite number of random arrangements: error of order one percent
assert abs(weak_coefficient / (gamma0 / 2) - 1) < 0.05

# ---------------------------------------------------------------- strong field
strong_spreads = np.array([5.0, 10.0, 20.0, 40.0, 80.0])
strong_table = sample_network(48, strong_spreads, 8)
strong = strong_table.mean(axis=0)
strong_error = strong_table.std(axis=0, ddof=1) / np.sqrt(len(strong_table))
medium = np.array([effective_medium(b) for b in strong_spreads])
strong_exponent = np.log(strong[4] / strong[2]) / np.log(4)
slope_ratio = ((strong[4] - strong[3]) / 40) / ((strong[3] - strong[2]) / 20)
assert 0.85 < strong_exponent < 1.10
# the effective medium is a one-disc approximation, not an exact theory
assert np.all(np.abs(strong / medium - 1) < 0.30)
strong_small = sample_network(24, [80.0], 16).mean()
size_shift_strong = strong_small / strong[4] - 1
assert abs(size_shift_strong) < 0.10

# ---------------------------------------------------------------- final saturation
tiny = np.median(sample_network(6, [3e4, 1e5], 15), axis=0)
larger = np.median(sample_network(18, [1e5], 15))
assert abs(tiny[1] / tiny[0] - 1) < 0.05
assert larger > 2 * tiny[1]

# ---------------------------------------------------------------- InAs film
e, hbar, kB, m0 = const.e, const.hbar, const.k, const.m_e
temperature, mass = 300.0, 0.023 * m0
mu_low, mu_high = 0.5, 3.5
mu_mean, mu_std = (mu_low + mu_high) / 2, (mu_high - mu_low) / np.sqrt(12)
density, thickness, diameter = 1e23, 2e-6, 20e-6
sheet_ohm = 1 / (density * e * mu_mean * thickness)
fields = np.array([0.5, 1.0, 2.0, 3.0, 4.0, 5.0])
film = sample_network(48, mu_std * fields, 8).mean(axis=0)
film_small = sample_network(24, [mu_std * 5.0], 16).mean()
film_shift = film_small / film[-1] - 1
assert abs(film_shift) < 0.05
assert np.all(np.diff(film) > 0)
film_slopes = np.diff(film[2:]) * sheet_ohm

mobility = mu_mean + mu_std * random_deviation(48)
control_zero = solve_loops(mu_mean / mobility, np.zeros((48, 48)))[0]
control_field = solve_loops(mu_mean / mobility, np.full((48, 48), mu_mean * 5.0))[0]
control_change = control_field / control_zero - 1
assert abs(control_change) < 1e-8

# sizes of neglected effects, for a parabolic band with the band-edge mass
thermal = kB * temperature
cyclotron = hbar * e * 5.0 / mass
zeeman = 15 * const.physical_constants['Bohr magneton'][0] * 5.0
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
fermi = (hbar * k_fermi)**2 / (2 * mass)
free_path = hbar * k_fermi * mu_high / e
state_density = 2 * (mass * thermal / (2 * np.pi * hbar**2))**1.5
dx = 0.002
energy = (np.arange(30000) + 0.5) * dx


def fermi_density(eta):
    filled = 1 / (1 + np.exp(energy - eta))
    return state_density * 2 / np.sqrt(np.pi) * np.sum(np.sqrt(energy) * filled) * dx


eta = brentq(lambda v: fermi_density(v) - density, -5, 15)
occupation = 1 / (1 + np.exp(energy - eta))
transport = energy**1.5 * occupation * (1 - occupation)


def local_saturation(power):
    """High-field rise of one homogeneous disc when tau grows as energy**power."""
    norm = np.sum(transport)
    return (np.sum(transport * energy**power) * np.sum(transport * energy**(-power))
            / norm**2 - 1)


hole_mass, gap, hole_mobility = 0.4 * m0, 0.35 * e, 0.04
hole_states = 2 * (hole_mass * thermal / (2 * np.pi * hbar**2))**1.5
intrinsic = np.sqrt(state_density * hole_states) * np.exp(-gap / (2 * thermal))
purest_density = density * mu_mean / mu_high
hole_ratio = (intrinsic / purest_density)**2 * hole_mobility / mu_high
hole_effect = hole_ratio * ((mu_high + hole_mobility) * 5.0)**2 / (1 + hole_ratio)**2
surface_ratio = 1e16 / (density * thickness)

# ---------------------------------------------------------------- printed numbers
print(f"terminal width: {np.degrees(TERMINAL_WIDTH):.1f} degrees")
print(f"disc constants g0, g1, g2: {g[0]:.5f} {g[1]:.5f} {g[2]:.5f}")
print(f"finite elements minus series, beta=2, largest entry: {disc_error:.1e} s")
print(f"loop solver minus joint-potential solver: {solver_gap:.1e} s")
print(f"dipole and quadrupole constants: {dipole:.5f} {quadrupole:.5f} s")
print(f"zero-field network resistance R0: {R0:.5f} s")
print(f"lattice sum Gamma: {gamma0:.5f} 1/s")
print(f"weak-field exponent: {weak_exponent:.4f}")
print(f"weak-field coefficient, network: {weak_coefficient:.4f} s")
print(f"weak-field coefficient, Gamma/2: {gamma0 / 2:.4f} s")
print("strong field, 48x48 discs, 8 arrangements:")
for b, r, err, em in zip(strong_spreads, strong, strong_error, medium):
    print(f" spread {b:4.0f}: R={r:.3f} +- {err:.3f} s, effective medium {em:.3f} s")
print(f"exponent of R, spread 20 to 80: {strong_exponent:.3f}")
print(f"slope (40 to 80) / slope (20 to 40): {slope_ratio:.3f}")
print(f"root y of arctan y = y/2: {y_root:.4f}")
print(f"effective-medium limiting slope dR/d(spread): {slope_limit:.4f} s")
print(f"24x24 against 48x48 at spread 80: {100 * size_shift_strong:.2f} %")
print(f"6x6 median R at spread 3e4 and 1e5: {tiny[0]:.2f} {tiny[1]:.2f} s")
print(f"18x18 median R at spread 1e5: {larger:.2f} s")
print(f"InAs mobility range: {mu_low * 1e4:.0f} to {mu_high * 1e4:.0f} cm2/Vs")
print(f"mobility mean and deviation: {mu_mean * 1e4:.0f} {mu_std * 1e4:.0f} cm2/Vs")
print(f"density at mean mobility: {density * 1e-6:.2e} cm^-3")
print(f"density range: {purest_density * 1e-6:.2e} to "
      f"{density * mu_mean / mu_low * 1e-6:.2e} cm^-3")
print(f"film thickness, disc diameter: {thickness * 1e6:.0f} {diameter * 1e6:.0f} um")
print(f"disc sheet resistance s: {sheet_ohm:.3f} ohm")
print(f"film resistance at 0 T: {R0 * sheet_ohm:.3f} ohm per square")
for b, r in zip(fields, film):
    print(f" {b:.1f} T: spread {mu_std * b:.3f}, {r * sheet_ohm:.3f} ohm per square, "
          f"rise {100 * (r / R0 - 1):.1f} %")
print("film slopes 2-3, 3-4, 4-5 T: "
      + " ".join(f"{v:.3f}" for v in film_slopes) + " ohm/T")
print(f"24x24 against 48x48 at 5 T: {100 * film_shift:.2f} %")
print(f"uniform-density control, change at 5 T: {100 * control_change:.1e} %")
print(f"thermal energy at 300 K: {thermal / e * 1e3:.2f} meV")
print(f"cyclotron energy at 5 T: {cyclotron / e * 1e3:.2f} meV")
print(f"field where cyclotron = thermal energy: {5 * thermal / cyclotron:.2f} T")
print(f"Zeeman splitting at 5 T, |g| about 15: {zeeman / e * 1e3:.2f} meV")
print(f"zero-temperature Fermi energy at mean density: {fermi / e * 1e3:.2f} meV")
print(f"chemical potential / thermal energy at 300 K, mean density: {eta:.3f}")
print(f"one-disc saturated rise, tau~E^-1/2: {100 * local_saturation(-0.5):.1f} %")
print(f"one-disc saturated rise, tau~E^3/2: {100 * local_saturation(1.5):.1f} %")
print(f"intrinsic density: {intrinsic * 1e-6:.2e} cm^-3")
print(f"hole-induced rise, purest disc at 5 T: {100 * hole_effect:.2e} %")
print(f"surface layer 1e12 cm^-2 / film sheet density: {100 * surface_ratio:.1f} %")
print(f"highest mobility times zero-temperature Fermi momentum at mean density, / e: {free_path * 1e6:.3f} um")
print("finished without a failed check")
```

It prints:

```
terminal width: 45.0 degrees
disc constants g0, g1, g2: 0.55572 -0.10177 -0.21650
finite elements minus series, beta=2, largest entry: 1.7e-04 s
loop solver minus joint-potential solver: 4.4e-16 s
dipole and quadrupole constants: 0.77223 0.54275 s
zero-field network resistance R0: 1.54445 s
lattice sum Gamma: 0.44271 1/s
weak-field exponent: 1.9989
weak-field coefficient, network: 0.2235 s
weak-field coefficient, Gamma/2: 0.2214 s
strong field, 48x48 discs, 8 arrangements:
 spread    5: R=4.143 +- 0.014 s, effective medium 4.102 s
 spread   10: R=7.690 +- 0.045 s, effective medium 7.581 s
 spread   20: R=15.058 +- 0.128 s, effective medium 14.783 s
 spread   40: R=30.224 +- 0.334 s, effective medium 29.412 s
 spread   80: R=61.410 +- 0.794 s, effective medium 58.895 s
exponent of R, spread 20 to 80: 1.014
slope (40 to 80) / slope (20 to 40): 1.028
root y of arctan y = y/2: 2.3311
effective-medium limiting slope dR/d(spread): 0.7430 s
24x24 against 48x48 at spread 80: -5.68 %
6x6 median R at spread 3e4 and 1e5: 121.54 121.54 s
18x18 median R at spread 1e5: 3656.39 s
InAs mobility range: 5000 to 35000 cm2/Vs
mobility mean and deviation: 20000 8660 cm2/Vs
density at mean mobility: 1.00e+17 cm^-3
density range: 5.71e+16 to 4.00e+17 cm^-3
film thickness, disc diameter: 2 20 um
disc sheet resistance s: 15.604 ohm
film resistance at 0 T: 24.099 ohm per square
 0.5 T: spread 0.433, 24.736 ohm per square, rise 2.6 %
 1.0 T: spread 0.866, 26.524 ohm per square, rise 10.1 %
 2.0 T: spread 1.732, 32.474 ohm per square, rise 34.8 %
 3.0 T: spread 2.598, 40.158 ohm per square, rise 66.6 %
 4.0 T: spread 3.464, 48.670 ohm per square, rise 102.0 %
 5.0 T: spread 4.330, 57.614 ohm per square, rise 139.1 %
film slopes 2-3, 3-4, 4-5 T: 7.684 8.512 8.944 ohm/T
24x24 against 48x48 at 5 T: -0.01 %
uniform-density control, change at 5 T: -3.3e-14 %
thermal energy at 300 K: 25.85 meV
cyclotron energy at 5 T: 25.17 meV
field where cyclotron = thermal energy: 5.14 T
Zeeman splitting at 5 T, |g| about 15: 4.34 meV
zero-temperature Fermi energy at mean density: 34.16 meV
chemical potential / thermal energy at 300 K, mean density: 0.531
one-disc saturated rise, tau~E^-1/2: 9.1 %
one-disc saturated rise, tau~E^3/2: 137.4 %
intrinsic density: 8.56e+14 cm^-3
hole-induced rise, purest disc at 5 T: 8.04e-02 %
surface layer 1e12 cm^-2 / film sheet density: 5.0 %
highest mobility times zero-temperature Fermi momentum at mean density, / e: 0.331 um
finished without a failed check
```
